# Ehrenfest Dynamics from the TDSCF Product Ansatz and the Classical Limit: a program that tests the result

```python
"""
Result under test: Ehrenfest dynamics,
    i dphi/dt = H_e(R(t)) phi,   M d2R/dt2 = -<phi| dH_e/dR |phi>,
is the classical-nucleus limit of the time-dependent self-consistent-field
(TDSCF) equations for a product wavefunction phi(electrons,t) * chi(R,t).
Symbols: R, P, M nuclear position, momentum, mass; H_e electronic Hamiltonian;
eps replaces hbar in the nuclear equation only (eps = 1 is physical);
sigma is the standard deviation of |chi|^2; A and S are amplitude and phase
in chi = A exp(i S/eps); Q is the quantum potential.
Model: H_e = [[V, C], [C, -V]], V = D tanh(R/L), C = C0 exp(-(R/L)^2).
Internal units are atomic units; printed units are eV, angstrom, fs.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.fft import fft, ifft
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

pc = const.physical_constants
EV = pc["Hartree energy in eV"][0]
ANG = pc["Bohr radius"][0] * 1e10
FS = pc["atomic unit of time"][0] * 1e15
AMU = const.atomic_mass / const.electron_mass

# ---------- model parameters ----------
D, C0, L = 0.5 / EV, 0.1 / EV, 0.5 / ANG
M = 10.0 * AMU
R_START, SIGMA0 = -2.0 / ANG, 0.1 / ANG
P_START = np.sqrt(2 * M * 2.0 / EV)
TIMES = np.array([20.0, 40.0, 60.0, 80.0]) / FS
STEPS = 840                       # time steps per 20 fs block
DT = TIMES[0] / STEPS
BOX_LEFT, BOX_LENGTH = -4.0 / ANG, 9.0 / ANG


def diabatic(R):
    return D * np.tanh(R / L), C0 * np.exp(-(R / L) ** 2)


def diabatic_slope(R):
    return D / L / np.cosh(R / L) ** 2, -2 * R / L**2 * diabatic(R)[1]


def expectation(phi, v, c):
    """<phi| [[v, c], [c, -v]] |phi> for normalized phi."""
    return ((abs(phi[0])**2 - abs(phi[1])**2) * v
            + 2 * (np.conj(phi[0]) * phi[1]).real * c)


# ---------- 1. TDSCF equations against a least-squares projection ----------
def product_residual(chi, phi, He):
    """(H_e - Hbar - V_E + E) phi chi; chi normalized as a plain vector."""
    Hbar = np.einsum("n,nij->ij", abs(chi)**2, He)
    VE = np.einsum("i,nij,j->n", phi.conj(), He, phi).real
    E = np.vdot(phi, Hbar @ phi).real
    return (np.einsum("nij,n,j->ni", He, chi, phi)
            - np.outer(chi, Hbar @ phi) - np.outer((VE - E) * chi, phi))


rng = np.random.default_rng(4)


def random_complex(*shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)


n_nuc, n_el = 7, 3
T = random_complex(n_nuc, n_nuc)
T = T + T.conj().T
He = random_complex(n_nuc, n_el, n_el)
He = He + He.conj().transpose(0, 2, 1)
chi, phi = random_complex(n_nuc), random_complex(n_el)
chi /= np.linalg.norm(chi)
phi /= np.linalg.norm(phi)
H_full = np.kron(T, np.eye(n_el))
for n in range(n_nuc):
    block = slice(n * n_el, (n + 1) * n_el)
    H_full[block, block] += He[n]
Psi = np.kron(chi, phi)
tangent = np.array([np.kron(chi, e) for e in np.eye(n_el)]
                   + [np.kron(e, phi) for e in np.eye(n_nuc)]).T
target = -1j * H_full @ Psi
best = tangent @ np.linalg.lstsq(tangent, target, rcond=1e-12)[0]
Hbar = np.einsum("n,nij->ij", abs(chi)**2, He)
VE = np.einsum("i,nij,j->n", phi.conj(), He, phi).real
E_mean = np.vdot(phi, Hbar @ phi).real
phi_dot = -1j * Hbar @ phi
chi_dot = -1j * (T @ chi + VE * chi)
tdscf_dot = np.kron(chi, phi_dot) + np.kron(chi_dot, phi) + 1j * E_mean * Psi
projection_error = np.max(abs(best - tdscf_dot))
assert projection_error < 1e-10
assert np.allclose(1j * (target - best),
                   product_residual(chi, phi, He).ravel(), atol=1e-10)

# ---------- 2. polar form and quantum force, two coordinates ----------
x, y, t = sp.symbols("x y t", real=True)
m1, m2, e, s = sp.symbols("m1 m2 epsilon sigma", positive=True)
A, S, V = [sp.Function(name)(x, y, t) for name in ("A", "S", "V")]
coords = ((x, m1), (y, m2))
wave = A * sp.exp(sp.I * S / e)
schroedinger = (sp.I * e * sp.diff(wave, t) - V * wave
                + sum(e**2 / (2 * m) * sp.diff(wave, q, 2) for q, m in coords))
Q = -sum(e**2 * sp.diff(A, q, 2) / (2 * m * A) for q, m in coords)
hamilton_jacobi = (sp.diff(S, t) + V + Q
                   + sum(sp.diff(S, q)**2 / (2 * m) for q, m in coords))
continuity = (sp.diff(A**2, t)
              + sum(sp.diff(A**2 * sp.diff(S, q) / m, q) for q, m in coords))
difference = (sp.expand(schroedinger * sp.exp(-sp.I * S / e))
              + A * hamilton_jacobi - sp.I * e / (2 * A) * continuity)
assert sp.simplify(sp.expand(difference)) == 0
divergence = -sum(e**2 / (2 * m) * sp.diff(
    A * sp.diff(A, x, q) - sp.diff(A, x) * sp.diff(A, q), q)
    for q, m in coords)
assert sp.simplify(sp.expand(A**2 * sp.diff(Q, x) - divergence)) == 0
gauss = sp.exp(-x**2 / (4 * s**2))
Q_gauss = -e**2 / (2 * m1) * sp.diff(gauss, x, 2) / gauss
assert sp.simplify(-sp.diff(Q_gauss, x) - e**2 * x / (4 * m1 * s**4)) == 0


# ---------- 3. Ehrenfest trajectory ----------
def ehrenfest_rhs(time, state):
    R, P, a, b = state
    v, c = diabatic(R.real)
    force = -expectation((a, b), *diabatic_slope(R.real))
    return np.array([P / M, force, -1j * (v * a + c * b),
                     -1j * (c * a - v * b)])


start = np.array([R_START, P_START, 1.0, 0.0], dtype=complex)
solution = solve_ivp(ehrenfest_rhs, (0, TIMES[-1]), start, method="DOP853",
                     rtol=1e-10, atol=1e-12, dense_output=True, max_step=20.0)
assert solution.success
path = solution.sol
eh = np.array([path(time) for time in TIMES])
eh_R, eh_P, eh_pop = eh[:, 0].real, eh[:, 1].real, abs(eh[:, 2])**2


def ehrenfest_energy(state):
    return (state[1].real**2 / (2 * M)
            + expectation(state[2:], *diabatic(state[0].real)))


eh_energy = ehrenfest_energy(start)
eh_drift = max(abs(ehrenfest_energy(path(time)) - eh_energy)
               for time in np.linspace(0, TIMES[-1], 81))
assert eh_drift * EV < 1e-6


# ---------- 4. adiabatic representation at 30 fs ----------
def adiabats(R):
    v, c = diabatic(R)
    angle = 0.5 * np.arctan2(c, v)
    w = np.hypot(v, c)
    vectors = np.array([[np.cos(angle), -np.sin(angle)],
                        [np.sin(angle), np.cos(angle)]])
    return np.array([w, -w]), vectors


def adiabatic_amplitudes(time):
    state = path(time)
    return adiabats(state[0].real)[1].T @ state[2:]


t_probe, dR, dt_probe = 30.0 / FS, 1e-4, 0.5
probe = path(t_probe)
R_probe = probe[0].real
energies, vectors = adiabats(R_probe)
e_plus, u_plus = adiabats(R_probe + dR)
e_minus, u_minus = adiabats(R_probe - dR)
energy_slopes = (e_plus - e_minus) / (2 * dR)
d_kl = vectors.T @ (u_plus - u_minus) / (2 * dR)
c_ad = adiabatic_amplitudes(t_probe)
c_dot = (adiabatic_amplitudes(t_probe + dt_probe)
         - adiabatic_amplitudes(t_probe - dt_probe)) / (2 * dt_probe)
c_dot_formula = -1j * energies * c_ad - probe[1].real / M * (d_kl @ c_ad)
assert np.max(abs(c_dot - c_dot_formula)) < 2e-6
force_pop = -np.sum(abs(c_ad)**2 * energy_slopes)
force_coh = -sum((np.conj(c_ad[k]) * c_ad[l]).real
                 * (energies[l] - energies[k]) * d_kl[k, l]
                 for k, l in ((0, 1), (1, 0)))
force_direct = -expectation(probe[2:], *diabatic_slope(R_probe))
assert abs(force_pop + force_coh - force_direct) < 1e-7


# ---------- 5. TDSCF on a grid for several eps ----------
def make_grid(n):
    dx = BOX_LENGTH / n
    return BOX_LEFT + dx * np.arange(n), 2 * np.pi * np.fft.fftfreq(n, dx), dx


def packet(R, dx, eps):
    chi = np.exp(-(R - R_START)**2 / (4 * eps * SIGMA0**2)
                 + 1j * P_START * (R - R_START) / eps)
    return chi / np.sqrt(np.sum(abs(chi)**2) * dx)


def rotate(phi, v, c, tau):
    w = np.hypot(v, c)
    h_phi = np.array([v * phi[0] + c * phi[1], c * phi[0] - v * phi[1]])
    return np.cos(w * tau) * phi - 1j * np.sin(w * tau) / w * h_phi


def run_tdscf(eps):
    R, k, dx = make_grid(int(round(512 / eps)))
    v, c = diabatic(R)
    half_kinetic = np.exp(-1j * eps * k**2 * DT / (4 * M))
    phi = np.array([1.0, 0.0], dtype=complex)
    chi_k = fft(packet(R, dx, eps))

    def observe():
        rho = abs(ifft(chi_k))**2 * dx
        weight = abs(chi_k)**2 / np.sum(abs(chi_k)**2)
        energy = (eps**2 * (weight @ k**2) / (2 * M)
                  + expectation(phi, rho @ v, rho @ c))
        return rho @ R, abs(phi[0])**2, energy

    records = [observe()]
    for _ in TIMES:
        for _ in range(STEPS):
            chi = ifft(chi_k * half_kinetic)
            rho = abs(chi)**2 * dx
            v_bar, c_bar = rho @ v, rho @ c
            phi = rotate(phi, v_bar, c_bar, DT / 2)
            chi = chi * np.exp(-1j * DT / eps * expectation(phi, v, c))
            phi = rotate(phi, v_bar, c_bar, DT / 2)
            chi_k = fft(chi) * half_kinetic
        records.append(observe())
    return np.array(records)


eps_values = [1.0, 0.5, 0.25, 0.125]
runs = [run_tdscf(eps) for eps in eps_values]
for run in runs:
    assert np.max(abs(run[:, 2] - run[0, 2])) * EV < 5e-4
R_errors = np.array([np.max(abs(run[1:, 0] - eh_R)) for run in runs])
pop_errors = np.array([np.max(abs(run[1:, 1] - eh_pop)) for run in runs])
ratios = R_errors[:-1] / R_errors[1:]
assert 1.6 < ratios[-1] < 2.4          # first order in eps means ratio 2
assert pop_errors[-1] < 0.02

# free spreading keeps sigma^2 proportional to eps
for eps in (1.0, 0.5):
    R, k, dx = make_grid(1024)
    t_free = 30.0 / FS
    free = ifft(np.exp(-1j * eps * k**2 * t_free / (2 * M))
                * fft(packet(R, dx, eps)))
    rho = abs(free)**2 * dx
    variance = rho @ R**2 - (rho @ R)**2
    formula = eps * (SIGMA0**2 + (t_free / (2 * M * SIGMA0))**2)
    assert abs(variance / formula - 1) < 1e-6
    if eps == 1.0:
        sigma_free = np.sqrt(variance)

# ---------- 6. exact two-state wavepacket of the model ----------
R, k, dx = make_grid(1024)
v, c = diabatic(R)
w = np.hypot(v, c)
cosine, sine = np.cos(w * DT), -1j * np.sin(w * DT) / w
half_kinetic = np.exp(-1j * k**2 * DT / (4 * M))
psi_k = np.array([fft(packet(R, dx, 1.0)), np.zeros(R.size, complex)])
exact_R, exact_pop = [], []
for _ in TIMES:
    for _ in range(STEPS):
        a, b = ifft(psi_k * half_kinetic, axis=1)
        psi = np.array([cosine * a + sine * (v * a + c * b),
                        cosine * b + sine * (c * a - v * b)])
        psi_k = fft(psi, axis=1) * half_kinetic
    psi = ifft(psi_k, axis=1)
    density = abs(psi)**2 * dx
    exact_R.append(np.sum(density @ R))
    exact_pop.append(np.sum(density[0]))
channel_pop = density.sum(axis=1)
assert abs(channel_pop.sum() - 1) < 1e-9
channel_R = density @ R / channel_pop
channel_KE = (abs(psi_k)**2 @ k**2) / np.sum(abs(psi_k)**2, axis=1) / (2 * M)
reduced = psi @ psi.conj().T * dx
purity = np.sum(abs(reduced)**2)
eh_KE = eh_P[-1]**2 / (2 * M)
assert channel_KE[0] + 0.1 / EV < eh_KE < channel_KE[1] - 0.1 / EV
assert purity < 0.7

# ---------- 7. size of the product error at the crossing ----------
t_cross = brentq(lambda time: path(time)[0].real, 20 / FS, 50 / FS)
phi_cross = path(t_cross)[2:]
phi_cross = phi_cross / np.linalg.norm(phi_cross)
v1, c1 = diabatic_slope(0.0)
delta_F = np.sqrt(v1**2 + c1**2 - expectation(phi_cross, v1, c1)**2)


def residual_norm(sigma):
    R = np.linspace(-7 * sigma, 7 * sigma, 801)
    chi = np.exp(-R**2 / (4 * sigma**2))
    chi = chi / np.linalg.norm(chi)
    v, c = diabatic(R)
    He = np.array([[v, c], [c, -v]]).transpose(2, 0, 1)
    return np.linalg.norm(product_residual(chi, phi_cross, He))


narrow = 0.01 / ANG
assert abs(residual_norm(narrow) / (narrow * delta_F) - 1) < 0.01
residual_actual = residual_norm(SIGMA0)

# ---------- printed numbers ----------
print(f"mass: {M/AMU:.1f} u")
print(f"D: {D*EV:.2f} eV; C0: {C0*EV:.2f} eV; L: {L*ANG:.2f} angstrom")
print(f"start: {R_START*ANG:.2f} angstrom; sigma0: {SIGMA0*ANG:.2f} angstrom")
print(f"initial central kinetic energy: {P_START**2/(2*M)*EV:.3f} eV")
print(f"initial speed: {P_START/M*ANG/FS:.5f} angstrom/fs")
print(f"Ehrenfest total energy: {eh_energy*EV:.4f} eV")
print(f"Ehrenfest largest energy drift: {eh_drift*EV:.1e} eV")
print(f"TDSCF projection test, largest error: {projection_error:.1e}")
print(f"free packet sigma after 30 fs: {sigma_free*ANG:.4f} angstrom")
print("mean R in angstrom: time/fs, Ehrenfest, TDSCF, exact model")
for i, time in enumerate(TIMES):
    print(f"  {time*FS:.0f}  {eh_R[i]*ANG:.4f}  {runs[0][i+1,0]*ANG:.4f}"
          f"  {exact_R[i]*ANG:.4f}")
print("population of state 1: time/fs, Ehrenfest, TDSCF, exact model")
for i, time in enumerate(TIMES):
    print(f"  {time*FS:.0f}  {eh_pop[i]:.4f}  {runs[0][i+1,1]:.4f}"
          f"  {exact_pop[i]:.4f}")
print("TDSCF minus Ehrenfest, maximum over the four times:")
for eps, r_err, p_err in zip(eps_values, R_errors, pop_errors):
    print(f"  eps {eps:.3f}: R {r_err*ANG:.5f} angstrom, pop. {p_err:.5f}")
print("successive R error ratios:", " ".join(f"{r:.3f}" for r in ratios))
print(f"at 30 fs, Ehrenfest R: {R_probe*ANG:.4f} angstrom")
print(f"  upper adiabatic population: {abs(c_ad[0])**2:.4f}")
print(f"  population force: {force_pop*EV/ANG:.4f} eV/angstrom")
print(f"  coherence force: {force_coh*EV/ANG:.4f} eV/angstrom")
print(f"  total force: {force_direct*EV/ANG:.4f} eV/angstrom")
print(f"crossing time R=0: {t_cross*FS:.3f} fs")
print(f"  population of state 1: {abs(phi_cross[0])**2:.4f}")
print(f"  force spread: {delta_F*EV/ANG:.4f} eV/angstrom")
print(f"  sigma0 * force spread: {SIGMA0*delta_F*EV:.4f} eV")
print(f"  full product residual at sigma0: {residual_actual*EV:.4f} eV")
print(f"  hbar / (sigma0*spread): {FS/(SIGMA0*delta_F):.2f} fs")
print(f"Ehrenfest final kinetic energy: {eh_KE*EV:.4f} eV")
for j in range(2):
    print(f"exact state {j+1} at 80 fs: pop. {channel_pop[j]:.4f}, "
          f"R {channel_R[j]*ANG:.4f} angstrom, KE {channel_KE[j]*EV:.4f} eV")
print(f"exact electronic purity at 80 fs: {purity:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
mass: 10.0 u
D: 0.50 eV; C0: 0.10 eV; L: 0.50 angstrom
start: -2.00 angstrom; sigma0: 0.10 angstrom
initial central kinetic energy: 2.000 eV
initial speed: 0.06212 angstrom/fs
Ehrenfest total energy: 1.5003 eV
Ehrenfest largest energy drift: 2.5e-10 eV
TDSCF projection test, largest error: 2.1e-15
free packet sigma after 30 fs: 0.1381 angstrom
mean R in angstrom: time/fs, Ehrenfest, TDSCF, exact model
  20  -0.7603  -0.7606  -0.7606
  40  0.3844  0.3817  0.3852
  60  1.4910  1.4809  1.4845
  80  2.6003  2.5823  2.5820
population of state 1: time/fs, Ehrenfest, TDSCF, exact model
  20  0.9999  0.9998  0.9997
  40  0.4020  0.4073  0.3889
  60  0.4061  0.4309  0.3991
  80  0.4060  0.4308  0.3991
TDSCF minus Ehrenfest, maximum over the four times:
  eps 1.000: R 0.01804 angstrom, pop. 0.02482
  eps 0.500: R 0.00925 angstrom, pop. 0.01269
  eps 0.250: R 0.00468 angstrom, pop. 0.00641
  eps 0.125: R 0.00236 angstrom, pop. 0.00322
successive R error ratios: 1.949 1.975 1.988
at 30 fs, Ehrenfest R: -0.1634 angstrom
  upper adiabatic population: 0.0101
  population force: -0.7096 eV/angstrom
  coherence force: -0.0641 eV/angstrom
  total force: -0.7738 eV/angstrom
crossing time R=0: 32.927 fs
  population of state 1: 0.8199
  force spread: 0.7686 eV/angstrom
  sigma0 * force spread: 0.0769 eV
  full product residual at sigma0: 0.0742 eV
  hbar / (sigma0*spread): 8.56 fs
Ehrenfest final kinetic energy: 1.5943 eV
exact state 1 at 80 fs: pop. 0.3991, R 2.1554 angstrom, KE 1.0188 eV
exact state 2 at 80 fs: pop. 0.6009, R 2.8654 angstrom, KE 1.9970 eV
exact electronic purity at 80 fs: 0.5204
ALL CHECKS PASSED
```
